# Davidson, Pople and Meissner corrections for noninteracting H2 molecules

## Question

I am testing corrections to CISD on \(N\) identical H\(_2\) molecules, too far apart to interact, with one closed-shell Hartree-Fock reference. CISD gives a correlation energy \(E_c\) and a normalized wavefunction with reference coefficient \(c_0=\cos\theta\). With \(n=2N\) electrons, the corrections to be added to \(E_c\) are

\[
\begin{aligned}
\text{Davidson:}\quad &(1-c_0^2)E_c,\\
\text{renormalized Davidson:}\quad &\frac{1-c_0^2}{c_0^2}E_c,\\
\text{Pople:}\quad &\left[\frac{\sqrt{n^2+2n\tan^2 2\theta}-n}{2(\sec2\theta-1)}-1\right]E_c,\\
\text{Meissner:}\quad &\frac{1-c_0^2}{c_0^2}\,\frac{(n-2)(n-3)}{n(n-1)}E_c .
\end{aligned}
\]

For one H\(_2\), CISD is already full CI, so a correction ought to be zero, yet \(c_0^2\neq1\). Which of these vanish for two electrons? And how does the error left by each one grow from one to ten molecules? I expected a power of \(N\) for each, but my numbers do not follow one.

## Answer

Take a minimal basis first, because there everything can be solved in closed form. I define the error as corrected CISD minus \(N\) times the full-CI correlation energy of one molecule. Correlation energies are negative, so a positive error means too little correlation.

### CISD as a two-state problem

Each molecule has a bonding orbital \(g\) and an antibonding orbital \(u\). Few excitations mix with the reference:

- A single excitation \(g\to u\) has the wrong parity to mix with \(g^2\) or \(u^2\).
- Electron transfer between molecules is excluded because the Hamiltonian, a sum of one-molecule terms, conserves the electron number of each molecule.
- Two simultaneous singles on different molecules differ from the reference, and from any local double, on both molecules. A one-molecule term can repair only one of them, so the coupling is zero.

What remains is the reference and \(N\) local doubles \(D_i\), in which molecule \(i\) is \(u^2\). Each lies \(2\Delta\) above the reference and couples to it by \(K>0\) (a choice of phase). Different \(D_i\) do not couple. The normalized sum \(N^{-1/2}\sum_i D_i\) therefore couples to the reference by \(N\cdot N^{-1/2}K=\sqrt N K\), and the orthogonal combinations do not couple at all. The matrix relative to the reference energy is

\[
\begin{pmatrix}0&\sqrt N K\\ \sqrt N K&2\Delta\end{pmatrix},
\qquad E_c(E_c-2\Delta)=NK^2 .
\]

With \(k=K/\Delta\) and \(s=\sqrt{1+Nk^2}\), the lower root is

\[
E_c=\Delta(1-s).
\]

One molecule is the case \(N=1\), where this is full CI. Full CI is additive for noninteracting molecules, so

\[
E_{\rm exact}=N\Delta\left(1-\sqrt{1+k^2}\right).
\]

Write the eigenvector as \((\cos\theta,-\sin\theta)\). The first row gives \(-\sqrt N K\sin\theta=E_c\cos\theta\), so \(\tan\theta=(s-1)/(\sqrt N k)\). Since \(Nk^2=s^2-1\),

\[
\tan^2\theta=\frac{(s-1)^2}{s^2-1}=\frac{s-1}{s+1},\qquad
c_0^2=\frac{1}{1+\tan^2\theta}=\frac{s+1}{2s}.
\]

Hence \(\cos2\theta=2c_0^2-1=1/s\) and \(\tan^22\theta=s^2-1=Nk^2\).

### Two electrons

For \(n=2\) the root in Pople's formula is \(\sqrt{4+4\tan^22\theta}=2\sec2\theta\), valid for \(c_0^2>1/2\). The fraction becomes \(2(\sec2\theta-1)/[2(\sec2\theta-1)]=1\), and the correction vanishes. Meissner's vanishes through the factor \(n-2\). Neither argument used the minimal basis.

The two Davidson forms do not vanish. They read \(c_0^2<1\) as a sign of missing excitations, although for two electrons none are missing. For STO-3G H\(_2\) at a bond length of 1.4 bohr, \(c_0^2=0.987295\) and \(E_c=-20.562\) mEh. Davidson adds \(0.012705\times(-20.562)=-0.261\) mEh, and the renormalized form adds \(-0.265\) mEh.

### Pople for any N in the minimal basis

Insert \(n=2N\), \(\tan^22\theta=Nk^2\) and \(\sec2\theta=s\). Pople's corrected energy is

\[
\Delta(1-s)\,\frac{\sqrt{4N^2+4N^2k^2}-2N}{2(s-1)}
=-N\Delta\left(\sqrt{1+k^2}-1\right)=E_{\rm exact}.
\]

So a Pople error of zero at every \(N\) is not a bug in your program. The formula fits identical two-level pairs, which is what this model contains.

### The numbers

STO-3G gives \(\Delta=0.7886\) Eh, \(K=0.1813\) Eh and \(k^2=0.0528\). The errors in mEh are:

| \(N\) | CISD | Davidson | renorm. | Pople | Meissner |
|---:|---:|---:|---:|---:|---:|
| 1 | 0.00 | −0.26 | −0.26 | 0.00 | 0.00 |
| 2 | 0.51 | −0.48 | −0.51 | 0.00 | 0.34 |
| 4 | 2.92 | −0.71 | −0.88 | 0.00 | 0.88 |
| 6 | 6.98 | −0.50 | −1.02 | 0.00 | 1.53 |
| 8 | 12.50 | 0.22 | −0.86 | 0.00 | 2.37 |
| 10 | 19.32 | 1.52 | −0.36 | 0.00 | 3.48 |

As a hand check at \(N=10\), take \(E_c=-186.2935\), \(E_{\rm exact}=-205.6162\) mEh (CISD error 19.323 mEh) and \(c_0^2=0.904459\):

- Davidson adds \(0.095541\times(-186.2935)=-17.799\), leaving \(19.323-17.799=1.524\) mEh (4.0 kJ/mol).
- The renormalized form adds \(-17.799/0.904459=-19.679\), leaving \(-0.356\) mEh (−0.9 kJ/mol).
- Meissner adds \(-19.679\times(18\cdot17)/(20\cdot19)=-15.847\), leaving 3.476 mEh (9.1 kJ/mol).

The uncorrected CISD error is 50.7 kJ/mol for the ten molecules together.

### Why there is no single power law

Let \(y=Nk^2\) be small. Expanding \(s=\sqrt{1+y}\) and \(1-c_0^2=\tfrac12(1-1/s)\) gives

\[
\frac{E_c}{\Delta}=-\frac y2+\frac{y^2}{8}-\frac{y^3}{16}+\dots,\qquad
1-c_0^2=\frac y4-\frac{3y^2}{16}+\dots
\]

Dividing the second series by \(c_0^2=1-y/4+\dots\) gives \((1-c_0^2)/c_0^2=y/4-y^2/8+\dots\). The corrections are therefore

\[
\text{Davidson: }\Delta\left(-\frac{y^2}{8}+\frac{y^3}{8}\right),\qquad
\text{renormalized: }\Delta\left(-\frac{y^2}{8}+\frac{3y^3}{32}\right).
\]

The exact energy is \(\Delta(-Nk^2/2+Nk^4/8-Nk^6/16+\dots)\). Subtracting it from \(E_c\), and then adding each correction, gives

\[
\begin{aligned}
\text{CISD:}\quad &\Delta\left[\frac{N(N-1)}{8}k^4-\frac{N^3-N}{16}k^6\right],\\
\text{Davidson:}\quad &\Delta\left[-\frac N8k^4+\frac{N^3+N}{16}k^6\right],\\
\text{renormalized:}\quad &\Delta\left[-\frac N8k^4+\left(\frac{N^3}{32}+\frac N{16}\right)k^6\right].
\end{aligned}
\]

Davidson removes the part of the CISD error quadratic in \(N\), but subtracts \(N^2\) where \(N(N-1)\) was needed. The surplus is linear in \(N\), and at \(N=1\) it is the spurious two-electron correction.

For Meissner, the renormalized correction is multiplied by

\[
f=\frac{(2N-2)(2N-3)}{2N(2N-1)}=\frac{(N-1)(2N-3)}{N(2N-1)}.
\]

Its leading error is

\[
\frac{\Delta k^4}{8}\left[N(N-1)-N^2f\right]
=\frac{\Delta k^4}{8}N(N-1)\left[1-\frac{2N-3}{2N-1}\right]
=\Delta k^4\frac{N(N-1)}{4(2N-1)} .
\]

This is zero at \(N=1\) and approaches \(+\Delta k^4N/8\) for large \(N\). The next term, \(\Delta k^6\left[-(N^3-N)/16+3fN^3/32\right]\), equals \(\Delta k^6N(N-1)(2N^2-11N+2)/[32(2N-1)]\), so its ratio to the leading term is \(k^2(2N^2-11N+2)/8\). For large \(N\) this ratio is \(N^2k^2/4\), and the leading term then dominates only while \(N^2k^2\) is small; for Davidson the ratio is \(-k^2(N^2+1)/2\). At small \(N\) the next Meissner term is small, because it changes sign at \(N\approx5.3\). In STO-3G the leading term alone is within 9% of the full Meissner error from \(N=2\) to 7 (1.78 against 1.92 mEh at \(N=7\), where \(N^2k^2=2.6\)), whereas the leading Davidson term is already −0.83 against −0.64 mEh at \(N=3\). If \(N\) is large and \(N^2k^2\) is still small, the leading terms make Meissner undercorrect by as much as Davidson overcorrects. With \(k^2=0.0528\) no such \(N\) exists. The errors still match in size in passing, as the Meissner error rises and the Davidson errors level off: near \(N=3\) for Davidson (0.61 against −0.64 mEh) and at \(N=4\) for the renormalized form (0.88 against −0.88 mEh). The match does not last; at \(N=6\) Meissner leaves 1.53 mEh against −0.50 mEh for Davidson.

The cubic terms in the Davidson errors have the opposite sign to the linear ones, so these errors turn around. Setting the two-term expressions to zero gives \(N=\sqrt{2/k^2-1}\approx6.1\) for Davidson and \(N=\sqrt{4/k^2-2}\approx8.6\) for the renormalized form. The full formulas cross zero at 7.5 and 10.9 in STO-3G; the crossings depend on the basis and lie at 6.2 and 8.5 in cc-pVTZ. The expansion explains the sign change but places it too early, since \(Nk^2\) is no longer very small there. The small renormalized error at \(N=10\) is thus a cancellation near a crossing, not size consistency.

For \(Nk^2\gg1\), \(s\to\sqrt N k\), so \(E_c\to-\sqrt N K\) and \(c_0^2\to1/2\). Davidson multiplies \(E_c\) by \(3/2\); the renormalized form and Meissner (where \(f\to1\)) multiply it by 2. All these energies grow as \(\sqrt N\), but the exact one grows as \(N\). For CISD, both Davidson forms and Meissner, the error per molecule therefore tends to the whole correlation energy of one molecule, 20.6 mEh in STO-3G (34.7 mEh in cc-pVDZ and 39.4 mEh in cc-pVTZ, so still moving with the basis). Getting close to that limit requires \(2\sqrt N K\ll N\times0.0206\) Eh, or \(N\gg(0.3625/0.0206)^2\approx310\). Ten molecules are far from it.

### Pople in a larger basis

With more orbitals, let \(\mathbf b\) hold the couplings of the reference to the excited determinants of one molecule, and \(\mathbf A\) their Hamiltonian block relative to the reference energy. Products of singles on two molecules still decouple: by Brillouin's theorem a single does not couple to the reference. Eliminating the excited coefficients, \(\mathbf x=-(\mathbf A-\lambda)^{-1}\mathbf b\,c_0\) on each molecule, gives for \(\lambda=E_c\)

\[
\lambda=-N\mathbf b^T(\mathbf A-\lambda)^{-1}\mathbf b,\qquad
W\equiv\tan^2\theta=N\mathbf b^T(\mathbf A-\lambda)^{-2}\mathbf b .
\]

Define \(e_0=-\mathbf b^T\mathbf A^{-1}\mathbf b\), \(S=\mathbf b^T\mathbf A^{-2}\mathbf b\) and \(U=\mathbf b^T\mathbf A^{-3}\mathbf b\), each of second order in \(\mathbf b\). Expanding in \(\lambda\) gives \(\lambda=N(e_0-S\lambda-U\lambda^2-\dots)\), and iteration yields

\[
\lambda=Ne_0-N^2Se_0+N^3(S^2e_0-Ue_0^2)+\dots,\qquad W=NS+2N^2Ue_0+\dots
\]

The exact energy is \(N\) times this \(\lambda\) at \(N=1\), so the CISD error is

\[
-N(N-1)Se_0+N(N^2-1)(S^2e_0-Ue_0^2)+\dots
\]

For Pople's bracket use \(\sec2\theta-1=2W/(1-W)\) and \(\tan^22\theta=4W/(1-W)^2\). With \(z=4W/[N(1-W)^2]\), the fraction is \(2N(\sqrt{1+z}-1)(1-W)/(4W)\). The terms \(z/2-z^2/8+z^3/16\) of the root contribute

\[
(1+W+W^2)-\frac{W+3W^2}{N}+\frac{2W^2}{N^2},
\]

so the bracket is \(\frac{N-1}{N}W+\frac{(N-1)(N-2)}{N^2}W^2\). Multiplied by \(\lambda\), the correction is

\[
N(N-1)Se_0+2N^2(N-1)Ue_0^2-2N(N-1)S^2e_0+\dots,
\]

where the last term collects \(N(N-1)(N-2)S^2e_0-N^2(N-1)S^2e_0\). The fourth-order error cancels. At sixth order the factors of \(N(N-1)\) are \((N+1)-2=N-1\) for \(S^2e_0\) and \(-(N+1)+2N=N-1\) for \(Ue_0^2\). Since \(e_0<0\),

\[
\text{Pople error}\simeq N(N-1)^2|e_0|\left(U|e_0|-S^2\right).
\]

For positive definite \(\mathbf A\), Cauchy's inequality applied to \(\mathbf A^{-1/2}\mathbf b\) and \(\mathbf A^{-3/2}\mathbf b\) makes this nonnegative. It vanishes when \(\mathbf b\) is an eigenvector of \(\mathbf A\), that is, when a single gap is coupled, as in the minimal basis.

In 6-31G, solving the equations above with the one-molecule \(\mathbf A\) and \(\mathbf b\) (checked against ordinary CISD on three molecules), the Pople errors are 0.0016, 0.054 and 0.43 mEh for \(N=2\), 5 and 10. The leading formula gives 0.0020, 0.079 and 0.80 mEh, so at ten molecules higher orders cut it by nearly half. The CISD error there is 25.7 mEh. The renormalized error is 0.15 mEh, smaller than Pople's, but it was −1.24 mEh at \(N=5\) and has changed sign in between. These numbers are not converged in the basis. At \(N=10\), cc-pVDZ and cc-pVTZ give CISD errors of 40.3 and 47.4 mEh, Pople errors of 0.98 and 1.82 mEh, and renormalized errors of 1.01 and 1.98 mEh, so in these two bases the renormalized error is slightly larger than Pople's. The three errors still move by 7.1, 0.85 and 0.97 mEh from cc-pVDZ to cc-pVTZ, more than the gap between the two corrections, so the cc-pVTZ values are not basis-set limits either.

The numerical check compares the two-state formulas with ordinary CISD on the whole set of molecules for \(N=1\) to 10. All of this concerns identical, separated electron pairs with one reference; it does not rank the corrections for interacting electrons or for several references.

## Computed values

```
H2 bond length: 1.4 bohr; spacing: 1000 bohr
STO-3G RHF energy of one H2: -1.116714 Eh
Double-excitation gap 2 Delta: 1.577291 Eh
Delta: 0.788645 Eh; coupling K: 0.181258 Eh
k = K/Delta: 0.229834; k^2: 0.052824 (no unit)
Exact correlation energy of one H2: -20.5616 mEh
STO-3G: N, c0^2, CISD and exact correlation energy (mEh)
 1 0.987295    -20.5616    -20.5616
 2 0.975512    -40.6136    -41.1232
 3 0.964544    -60.1920    -61.6849
 4 0.954302    -79.3288    -82.2465
 5 0.944709    -98.0528   -102.8081
 6 0.935699   -116.3895   -123.3697
 7 0.927215   -134.3620   -143.9313
 8 0.919208   -151.9911   -164.4929
 9 0.911636   -169.2959   -185.0546
10 0.904459   -186.2935   -205.6162
STO-3G errors (mEh): N, CISD, Davidson, renorm, Pople, Meissner
 1     0.0000    -0.2612    -0.2646     0.0000     0.0000
 2     0.5097    -0.4849    -0.5098     0.0000     0.3398
 3     1.4929    -0.6412    -0.7197     0.0000     0.6079
 4     2.9176    -0.7075    -0.8811     0.0000     0.8826
 5     4.7553    -0.6662    -0.9835     0.0000     1.1845
 6     6.9802    -0.5038    -1.0181     0.0000     1.5269
 7     9.5694    -0.2102    -0.9778     0.0000     1.9198
 8    12.5018     0.2222    -0.8570     0.0000     2.3714
 9    15.7587     0.7990    -0.6511     0.0000     2.8883
10    19.3227     1.5240    -0.3562     0.0000     3.4760
Fourth-order scale Delta k^4/8: 0.2751 mEh
Davidson error changes sign at N = 7.53
Renormalized error changes sign at N = 10.93
STO-3G errors at N = 10 (kJ/mol of ten-molecule systems):
  CISD: 50.732
  Davidson: 4.001
  renorm: -0.935
  Pople: 0.000
  Meissner: 9.126
6-31G exact correlation of one H2: -24.9363 mEh
6-31G errors (mEh): N, CISD, Davidson, renorm, Pople, Meissner
 1     0.0000    -0.3602    -0.3654     0.0000     0.0000
 2     0.6988    -0.6575    -0.6959     0.0016     0.4664
 5     6.4299    -0.7690    -1.2356     0.0539     1.6602
10    25.6826     2.7653     0.1492     0.4290     5.1215
6-31G e0: -25.3081 mEh; S: 0.015170 (no unit)
6-31G U: 0.010638 1/Eh
6-31G |e0|(U|e0|-S^2): 0.000989 mEh
6-31G leading Pople error, N = 2: 0.0020 mEh
6-31G leading Pople error, N = 5: 0.0792 mEh
6-31G leading Pople error, N = 10: 0.8015 mEh
```

The molecular numbers use the small basis 6-31G, STO-3G and are not converged values.
